# Why Error-Reduction Phase Retrieval Never Climbs but Can Still Stall: a numerical check

```python
"""Error-reduction phase retrieval: monotone error, yet false fixed points.

Result under test: x_next = P_S(P_M(x)), with P_M the nearest point having the
given Fourier magnitudes m and P_S the nearest point of a convex object set S,
obeys, for x in S,
E_next^2 + |x_next - x|^2 <= E^2, where E = norm(|F x| - m) and F is the
unitary DFT. Since the magnitude set is not convex, strict local minima with
E > 0 can exist although a pattern with E = 0 exists in S.
Symbols: x object amplitude, X its DFT, y = P_M(x), m Fourier magnitudes.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def dft(x):
    return np.fft.fft2(x, norm="ortho")


def norm2d(a):
    return np.sqrt(np.sum(np.abs(a) ** 2, axis=(-2, -1)))


def unit_phase(X, a):
    return np.where(a > 0, X, 1) / np.where(a > 0, a, 1)


def project_magnitude(x, m):
    X = dft(x)
    return np.fft.ifft2(m * unit_phase(X, np.abs(X)), norm="ortho")


def fourier_error(x, m):
    return norm2d(np.abs(dft(x)) - m)


def inner(a, b):
    return float(np.real(np.sum(np.conj(a) * b)))


def error_reduction(x, m, constrain, count, stop=0.0):
    """Return final x, errors before each step and at the end, step lengths."""
    errors, steps = [], []
    for _ in range(count):
        X = dft(x)
        a = np.abs(X)
        errors.append(norm2d(a - m))
        y = np.fft.ifft2(m * unit_phase(X, a), norm="ortho")
        new = constrain(y)
        steps.append(norm2d(new - x))
        x = new
        if np.max(steps[-1]) < stop:
            break
    errors.append(fourier_error(x, m))
    return x, np.array(errors), np.array(steps)


def check_descent(errors, steps):
    excess = errors[1:] ** 2 + steps ** 2 - errors[:-1] ** 2
    assert np.max(excess) < 1e-11      # rounding only
    return float(np.max(excess))


# ---------- two-pixel example that can be followed by hand ----------
pair_truth = np.array([[0.8, 0.3]])
pair_upper = np.array([[1.0, 0.5]])
pair_m = np.abs(dft(pair_truth))


def pair_constrain(y):
    return np.clip(np.real(y), 0, pair_upper)


pair_start = np.array([[0.2, 0.5]])
pair_stuck, pair_err, pair_steps = error_reduction(
    pair_start, pair_m, pair_constrain, 20)
check_descent(pair_err, pair_steps)
pair_y = np.real(project_magnitude(pair_stuck, pair_m))
assert np.allclose(pair_constrain(pair_y), pair_stuck)
assert pair_err[-1] > 0.1
pair_good, pair_good_err, _ = error_reduction(
    np.array([[0.6, 0.1]]), pair_m, pair_constrain, 20)
assert np.allclose(pair_good, pair_truth) and pair_good_err[-1] < 1e-12
# A map into S that is not nearest: out-of-range pixels are set to zero.
pair_jump = np.where((pair_y >= 0) & (pair_y <= pair_upper), pair_y, 0)
pair_jump_err = float(fourier_error(pair_jump, pair_m))
pair_after = pair_constrain(project_magnitude(pair_jump, pair_m))
assert pair_jump_err > pair_err[-1]
assert np.allclose(pair_after, pair_truth)
pair_A = inner(pair_y - pair_stuck, pair_truth - pair_stuck)
pair_B = inner(pair_stuck - pair_y, pair_truth - pair_y)
assert pair_A <= 0 < pair_B
pair_mid_m = np.abs(dft((pair_y + pair_truth) / 2))
assert np.max(np.abs(pair_mid_m - pair_m)) > 0.1   # chord leaves the set
pair_disc_excess = float(norm2d(np.maximum(
    np.abs(dft(pair_stuck)) - pair_m, 0)))
assert pair_disc_excess < 1e-12

# ---------- lensless EUV imaging example ----------
rows = ["##....##", "##....##", "##......", "##..###.",
        "##..###.", "##......", "######..", "######.#"]
field, grid = 8, 16
opening = np.array([[c == "#" for c in r] for r in rows], float)
truth = np.zeros((grid, grid))
truth[:field, :field] = opening
twin = np.zeros((grid, grid))
twin[:field, :field] = opening[::-1, ::-1]
support = np.zeros((grid, grid))
support[:field, :field] = 1
m = np.abs(dft(truth))
size = float(norm2d(m))
assert fourier_error(twin, m) < 1e-12


def constrain(y):
    return np.maximum(np.real(y), 0) * support


def pattern_distance(x):
    return float(min(norm2d(x - truth), norm2d(x - twin)) / norm2d(truth))


# nearest-point property of the magnitude step against other members
trial = constrain(rng.random((grid, grid)))
trial_y = project_magnitude(trial, m)
trial_E = float(fourier_error(trial, m))
assert abs(norm2d(trial - trial_y) - trial_E) < 1e-12
for spread in (0.01, 0.1, 1.0, 3.0):
    for _ in range(50):
        turn = np.exp(1j * spread * rng.standard_normal((grid, grid)))
        other = np.fft.ifft2(dft(trial_y) * turn, norm="ortho")
        assert norm2d(trial - other) >= trial_E

starts, iterations = 40, 3000
x0 = rng.random((starts + 1, grid, grid)) * support
x0[-1] = constrain(truth + 0.01 * rng.standard_normal((grid, grid)))
xs, errs, steps = error_reduction(x0, m, constrain, iterations)
worst_excess = check_descent(errs, steps)
final = errs[-1] / size
assert final[-1] < 1e-3                # the true pattern has its own basin
final = final[:-1]
solved = int(np.sum(final < 1e-3))
stagnant = np.flatnonzero(final > 0.02)
assert len(stagnant) > 0
chosen = stagnant[np.argmin(steps[-1][stagnant])]

# settle the chosen run fully, then certify a strict local minimum
x_false, more_err, more_steps = error_reduction(
    xs[chosen], m, constrain, 20000, stop=1e-12)
check_descent(more_err, more_steps)
last_step = float(more_steps[-1])
assert last_step < 1e-10
E_false = float(more_err[-1])
assert E_false / size > 0.02 and pattern_distance(x_false) > 0.05
y_false = np.real(project_magnitude(x_false, m))
gradient = x_false - y_false
free = (x_false > 0) & (support > 0)
clipped = (x_false == 0) & (support > 0)
assert np.max(np.abs(gradient[free])) < 1e-9
least_push = float(np.min(gradient[clipped])) if clipped.any() else np.inf
assert least_push > 1e-8
positions = np.argwhere(free)
basis = np.zeros((len(positions), grid, grid))
for i, (r, c) in enumerate(positions):
    basis[i, r, c] = 1
X_false = dft(x_false)
a_false = np.abs(X_false)
quad = np.imag(np.conj(unit_phase(X_false, a_false)) * dft(basis))
quad = quad.reshape(len(positions), -1)
hessian = np.eye(len(positions)) - (quad * (m / a_false).ravel()) @ quad.T
curv, vectors = np.linalg.eigh(hessian)
assert curv[0] > 0
h = 1e-4
for col in (0, len(curv) // 2, len(curv) - 1):
    move = np.tensordot(vectors[:, col], basis, axes=1)
    f = [0.5 * fourier_error(x_false + s * h * move, m) ** 2
         for s in (-1, 0, 1)]
    second = (f[0] - 2 * f[1] + f[2]) / h ** 2
    assert abs(second - curv[col]) < 1e-5 + 0.01 * abs(curv[col])
for _ in range(300):                   # random allowed small moves
    near = constrain(x_false + 1e-4 * rng.standard_normal((grid, grid)))
    assert fourier_error(near, m) > E_false

# which convexity inequality fails at the false fixed point
term_S = inner(y_false - x_false, truth - x_false) / E_false ** 2
term_M = inner(x_false - y_false, truth - y_false) / E_false ** 2
assert term_S <= 1e-9 and term_M > 0

# convex replacement: discs |X| <= m instead of circles |X| = m
x_disc = x_false.copy()
disc_start = float(norm2d(np.maximum(np.abs(dft(x_disc)) - m, 0))) / size
for _ in range(3000):
    X = dft(x_disc)
    a = np.abs(X)
    shrink = np.minimum(1, m / np.where(a > 0, a, 1))
    x_disc = constrain(np.fft.ifft2(X * shrink, norm="ortho"))
disc_end = float(norm2d(np.maximum(np.abs(dft(x_disc)) - m, 0))) / size
assert disc_end < 1e-3 and pattern_distance(x_disc) > 0.05

# hybrid input-output from the false point: steps that are not projections
z, best, best_E, peak_E = x_false.copy(), x_false, E_false, 0.0
for _ in range(3000):
    y = np.real(project_magnitude(z, m))
    estimate = constrain(y)
    e = float(fourier_error(estimate, m))
    peak_E = max(peak_E, e)
    if e < best_E:
        best, best_E = estimate, e
    z = np.where((support > 0) & (y > 0), y, z - 0.9 * y)
assert peak_E > E_false * 1.001
x_hio, hio_err, _ = error_reduction(best, m, constrain, 2000)

# ---------- sizes of neglected effects ----------
wavelength, pixel, film = 13.5, 100.0, 200.0       # nm
delta, beta = 0.05, 0.04                           # rough Ta-like absorber
photons, bandwidth = 1e6, 3e-3
sub, slices = 8, 20
fine = grid * sub
order = np.round(np.fft.fftfreq(grid) * grid).astype(int) % fine
env1 = np.abs(np.fft.fft(np.ones(sub), fine))[order] / sub
envelope = np.outer(env1, env1)                    # square-pixel form factor


def detector_magnitude(wave):
    spectrum = np.abs(np.fft.fft2(wave))[np.ix_(order, order)]
    return spectrum / (grid * sub ** 2) / envelope


fine_open = np.kron(truth, np.ones((sub, sub)))
fine_frame = np.kron(support, np.ones((sub, sub)))
assert np.allclose(detector_magnitude(fine_open), m, atol=1e-10)
dz = film / slices
k0 = 2 * np.pi / wavelength
slab = np.exp(1j * k0 * (-delta + 1j * beta) * dz)
layer = fine_open + (fine_frame - fine_open) * slab
q = np.fft.fftfreq(fine, pixel / sub)
q2 = q[:, None] ** 2 + q[None, :] ** 2
hop = np.exp(2j * np.pi * dz * (np.sqrt(1 / wavelength ** 2 - q2)
                               - 1 / wavelength))
wave = fine_frame.astype(complex)
for _ in range(slices):
    wave = np.fft.ifft2(np.fft.fft2(wave * layer) * hop)
m_film = detector_magnitude(wave)
m_film *= np.sum(m_film * m) / np.sum(m_film ** 2)  # free exposure scale
film_error = float(norm2d(m_film - m)) / size
leak = float(np.exp(-k0 * beta * film))

intensity = np.zeros((grid, grid))
colours = np.linspace(-bandwidth / 2, bandwidth / 2, 21)
for shift in colours:
    kernel = np.exp(-2j * np.pi * np.outer(np.fft.fftfreq(grid),
                                           np.arange(field)) / (1 + shift))
    intensity += np.abs(kernel @ opening @ kernel.T / grid) ** 2
band_error = float(norm2d(np.sqrt(intensity / len(colours)) - m)) / size

in_band = np.sum((m * envelope) ** 2)
scale = photons / in_band


def noisy_magnitude():
    counts = rng.poisson(scale * (m * envelope) ** 2)
    return np.sqrt(counts / scale) / envelope


noise_error = float(np.sqrt(np.mean(
    [norm2d(noisy_magnitude() - m) ** 2 for _ in range(200)]))) / size
noise_formula = float(np.sqrt(np.sum(1 / (4 * scale * envelope ** 2)))) / size
assert abs(noise_error / noise_formula - 1) < 0.1
m_noisy = noisy_magnitude()
x_noisy, noisy_err, noisy_steps = error_reduction(
    np.array([truth, x_false]), m_noisy, constrain, 2000)
check_descent(noisy_err, noisy_steps)
noisy_final = noisy_err[-1] / norm2d(m_noisy)

photon_eV = const.h * const.c / (wavelength * 1e-9) / const.e
area_cm2 = np.sum(opening) * (pixel * 1e-7) ** 2
incident = photons * np.sum(m ** 2) / in_band
dose = incident * photon_eV * const.e / area_cm2 * 1e3

flat_false = x_false[:field, :field]
wrong = min(int(np.sum((flat_false > 0.5) != (t[:field, :field] > 0.5)))
            for t in (truth, twin))


def show(v):
    return np.array2string(np.ravel(v) + 0.0, precision=4, suppress_small=True)


print("PAIR truth, upper bounds:", show(pair_truth), show(pair_upper))
print("PAIR magnitudes m:", show(pair_m))
print("PAIR start, stuck point:", show(pair_start), show(pair_stuck))
print("PAIR nearest magnitude point:", show(pair_y))
print("PAIR errors, first three:", show(pair_err[:3]))
print("PAIR inner products S, M:", f"{pair_A:.4f} {pair_B:.4f}")
print("PAIR chord midpoint magnitudes:", show(pair_mid_m))
print("PAIR non-nearest step to:", show(pair_jump),
      f"error {pair_jump_err:.4f}")
print("PAIR next point after that:", show(pair_after))
print(f"wavelength {wavelength} nm, photon energy {photon_eV:.2f} eV")
print(f"pixel {pixel:.0f} nm, field {field * pixel:.0f} nm, "
      f"band-edge sine {wavelength / (2 * pixel):.4f}")
print(f"open pixels {int(opening.sum())} of {field ** 2}, norm m {size:.4f}")
print(f"random starts {starts}, iterations each {iterations}")
print(f"largest excess over descent bound {worst_excess:.1e}")
print(f"starts with relative error < 0.001: {solved}")
print(f"starts with relative error > 0.02: {len(stagnant)}")
print(f"relative error min/median/max: {final.min():.2e} "
      f"{np.median(final):.4f} {final.max():.4f}")
print(f"chosen run: relative error at start {errs[0][chosen] / size:.4f}")
for n in (1, 10, 100, 1000):
    print(f"chosen run: after {n} steps {errs[n][chosen] / size:.5f}")
print(f"chosen run: settled relative error {E_false / size:.5f}")
print(f"chosen run: last step length {last_step:.1e}")
print(f"distance to nearer of truth/twin, relative "
      f"{pattern_distance(x_false):.4f}")
print(f"wrong pixels at threshold 0.5: {wrong}")
print("truth | false pattern in tenths of open amplitude")
for r in range(field):
    print(rows[r], "|", " ".join(f"{round(10 * v):2d}" for v in flat_false[r]))
print(f"free pixels {len(positions)}, clipped {int(clipped.sum())}")
print(f"smallest curvature {curv[0]:.5f}, largest {curv[-1]:.5f}")
print(f"smallest gradient on clipped pixels {least_push:.5f}")
print(f"inner products / E^2: S {term_S:.4f}, M {term_M:.4f}")
print(f"disc set: relative error start {disc_start:.5f}, end {disc_end:.1e}")
print(f"disc set: end pattern distance {pattern_distance(x_disc):.4f}")
print(f"hybrid input-output: peak relative error {peak_E / size:.4f}")
print(f"then error reduction: error {hio_err[-1] / size:.2e}, "
      f"distance {pattern_distance(x_hio):.2e}")
print(f"photons detected {photons:.0e}, dose on openings {dose:.2f} mJ/cm2")
print(f"photon-noise relative error {noise_error:.5f}, "
      f"formula {noise_formula:.5f}")
print(f"noisy data, final error from truth {noisy_final[0]:.5f}, "
      f"from false {noisy_final[1]:.5f}")
print(f"film {film:.0f} nm, delta {delta}, beta {beta}, "
      f"leak amplitude {leak:.4f}")
print(f"film thickness and leak (coarse grid): relative error {film_error:.4f}")
print(f"bandwidth {100 * bandwidth:.1f} %: relative error {band_error:.5f}")
print(f"signal share of central sample {m[0, 0] ** 2 / size ** 2:.4f}")
print("all assertions hold")
```

It prints:

```
PAIR truth, upper bounds: [0.8 0.3] [1.  0.5]
PAIR magnitudes m: [0.7778 0.3536]
PAIR start, stuck point: [0.2 0.5] [0.3 0.5]
PAIR nearest magnitude point: [0.3 0.8]
PAIR errors, first three: [0.3162 0.3    0.3   ]
PAIR inner products S, M: -0.0600 0.1500
PAIR chord midpoint magnitudes: [0.7778 0.    ]
PAIR non-nearest step to: [0.3 0. ] error 0.5831
PAIR next point after that: [0.8 0.3]
wavelength 13.5 nm, photon energy 91.84 eV
pixel 100 nm, field 800 nm, band-edge sine 0.0675
open pixels 35 of 64, norm m 5.9161
random starts 40, iterations each 3000
largest excess over descent bound 8.9e-16
starts with relative error < 0.001: 2
starts with relative error > 0.02: 35
relative error min/median/max: 1.46e-16 0.1175 0.1654
chosen run: relative error at start 0.4824
chosen run: after 1 steps 0.30885
chosen run: after 10 steps 0.18532
chosen run: after 100 steps 0.07501
chosen run: after 1000 steps 0.07465
chosen run: settled relative error 0.07465
chosen run: last step length 4.4e-16
distance to nearer of truth/twin, relative 0.2220
wrong pixels at threshold 0.5: 0
truth | false pattern in tenths of open amplitude
##....## |  7  3  8 10 10  9 11  7
##....## |  0  1  9 11 11 10 12  9
##...... |  0  0  0  0  0  1  8 10
##..###. |  5  6 11 10  0  1  8 14
##..###. |  1  8 11 10  0  1  6 12
##...... |  1  0  0  0  1  0 11 11
######.. |  6 12  0  0  2  0 12  8
######.# |  9 12  0  0  1  0 13  9
free pixels 48, clipped 16
smallest curvature 0.03327, largest 1.00000
smallest gradient on clipped pixels 0.00105
inner products / E^2: S -1.8269, M 2.8269
disc set: relative error start 0.04260, end 2.2e-17
disc set: end pattern distance 0.1842
hybrid input-output: peak relative error 0.0807
then error reduction: error 1.49e-16, distance 8.31e-17
photons detected 1e+06, dose on openings 4.87 mJ/cm2
photon-noise relative error 0.01029, formula 0.01029
noisy data, final error from truth 0.01010, from false 0.07617
film 200 nm, delta 0.05, beta 0.04, leak amplitude 0.0242
film thickness and leak (coarse grid): relative error 0.1057
bandwidth 0.3 %: relative error 0.00002
signal share of central sample 0.1367
all assertions hold
```
